# Split Krylov baths: from density matrix embedding to dynamical mean-field theory: test program

```python
"""Result under test: let x = h - mu be a gapped mean-field Hamiltonian, D the
projector on x < 0, Q = 1 - D, and F the fragment orbitals (columns).  The cluster
    C_n = span{ x^k D F, x^k Q F ; k = 0..n }
reproduces the hole moments F^+ x^m D F and particle moments F^+ x^m Q F for every
m <= 2n+1 when the projected Hamiltonian is filled up to mu.
Also tested: the first defect, the hybridization moments, an imaginary-time error
bound, the interacting impurity problem, and a propagator with a self-energy.
Energies are in eV, times in fs, moments of order m in eV^m."""
from math import factorial
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import null_space
from pyscf import fci, lib

lib.num_threads(1)
hbar = constants.hbar / constants.e * 1e15      # eV fs


def krylov(x, start, n):
    """Orthonormal basis of span{x^k start, k = 0..n}."""
    basis = np.zeros((len(x), 0), dtype=start.dtype)
    block = start
    for _ in range(n + 1):
        for _ in range(2):
            block = block - basis @ (basis.conj().T @ block)
        u, s, _ = np.linalg.svd(block, full_matrices=False)
        block = u[:, s > 1e-9]
        if block.shape[1] == 0:
            break
        basis = np.hstack([basis, block])
        block = x @ block
    return basis


def occupied_projector(x):
    e, v = np.linalg.eigh(x)
    return v[:, e < 0] @ v[:, e < 0].conj().T


def split_cluster(x, F, n):
    DF = occupied_projector(x) @ F
    return np.hstack([krylov(x, DF, n), krylov(x, F - DF, n)])


def project(x, F, C):
    return C.conj().T @ x @ C, C.conj().T @ F


def moment(x, F, m, side):
    """side = -1: hole, +1: particle, 0: sum; by diagonalization."""
    e, v = np.linalg.eigh(x)
    keep = np.ones(len(e), bool) if side == 0 else e * side > 0
    a = F.conj().T @ v[:, keep]
    return (a * e[keep]**m) @ a.conj().T


def hybridization_moment(x, F, k):
    B = null_space(F.conj().T)
    coupling = F.conj().T @ x @ B
    return coupling @ np.linalg.matrix_power(B.conj().T @ x @ B, k) @ coupling.conj().T


def first_defect(x, F, C, n, side):
    D = occupied_projector(x)
    part = D @ F if side < 0 else F - D @ F
    r = np.linalg.matrix_power(x, n + 1) @ part
    r = r - C @ (C.conj().T @ r)
    return r.conj().T @ r


# General theorem on random complex Hermitian matrices, two fragment orbitals
rng = np.random.default_rng(7)
for trial in range(3):
    size = 40
    a = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    xr = (a + a.conj().T) / (2 * np.sqrt(size))
    er = np.linalg.eigvalsh(xr)
    xr = xr - 0.5 * (er[size // 2 - 1] + er[size // 2]) * np.eye(size)
    Fr = np.eye(size, dtype=complex)[:, :2]
    for n in range(4):
        C = split_cluster(xr, Fr, n)
        assert C.shape[1] == 4 * (n + 1)
        xc, Fc = project(xr, Fr, C)
        assert np.allclose(Fc.conj().T @ Fc, np.eye(2), atol=1e-10)
        for side in (-1, 1):
            for m in range(2 * n + 2):
                assert np.allclose(moment(xc, Fc, m, side),
                                   moment(xr, Fr, m, side), atol=1e-8)
            gap_m = moment(xr, Fr, 2*n+2, side) - moment(xc, Fc, 2*n+2, side)
            assert np.trace(gap_m).real > 1e-5
            assert np.allclose(gap_m, first_defect(xr, Fr, C, n, side), atol=1e-8)
        for k in range(2 * n):
            assert np.allclose(hybridization_moment(xc, Fc, k),
                               hybridization_moment(xr, Fr, k), atol=1e-8)
        # plain Krylov space of equal size: sums match, density matrix does not
        xk, Fk = project(xr, Fr, krylov(xr, Fr, 2 * n + 1))
        for m in range(4 * n + 4):
            exact = moment(xr, Fr, m, 0)
            assert np.allclose(moment(xk, Fk, m, 0), exact,
                               atol=1e-8 * (1 + abs(exact).max()))
        if n < 2:
            assert abs(moment(xk, Fk, 0, -1) - moment(xr, Fr, 0, -1)).max() > 1e-4

# Worked example: open chain
N, pairs_full, site = 10, 5, 3
t1, t2, stagger, U = -1.0, 0.2, 0.5, 4.0
h = np.diag([stagger * (-1)**i for i in range(N)])
h = h + t1 * (np.eye(N, k=1) + np.eye(N, k=-1)) + t2 * (np.eye(N, k=2) + np.eye(N, k=-2))
levels = np.linalg.eigvalsh(h)
mu = 0.5 * (levels[pairs_full - 1] + levels[pairs_full])
x = h - mu * np.eye(N)
F = np.eye(N)[:, [site]]
width = levels[pairs_full - 1] - levels[0]
g = mu - levels[pairs_full - 1]
clusters = [project(x, F, split_cluster(x, F, n)) for n in range(5)]
assert [len(c[0]) for c in clusters] == [2, 4, 6, 8, 10]
print(f"hbar = {hbar:.6f} eV fs; sites {N}, fragment site {site+1}, pairs {pairs_full}")
print(f"hoppings {t1}, {t2} eV; staggered level {stagger} eV; U = {U} eV")
print(f"mu = {mu:.6f} eV, gap = {2*g:.6f} eV, occupied width = {width:.6f} eV")
for side, name in ((-1, "hole"), (1, "particle")):
    print(f"{name} moments (eV^m): m, whole chain, n=0, n=1, n=2")
    for m in range(7):
        row = [moment(x, F, m, side)[0, 0]]
        row += [moment(*clusters[n], m, side)[0, 0] for n in range(3)]
        for n in range(3):
            if m <= 2 * n + 1:
                assert abs(row[n + 1] - row[0]) < 1e-9
        print(f"  {m} " + " ".join(f"{v:12.6f}" for v in row))
defects = []
for n in range(3):
    C = split_cluster(x, F, n)
    d = first_defect(x, F, C, n, -1)[0, 0]
    direct = moment(x, F, 2*n+2, -1)[0, 0] - moment(*clusters[n], 2*n+2, -1)[0, 0]
    assert abs(d - direct) < 1e-9
    defects.append(d)
print("first hole defect R+R, n=0,1,2 (eV^2, eV^4, eV^6): "
      + " ".join(f"{d:.6f}" for d in defects))
plain = [moment(*project(x, F, krylov(x, F, 2*n+1)), 0, -1)[0, 0] for n in range(3)]
print("occupation per spin, plain Krylov with 2,4,6 orbitals: "
      + " ".join(f"{v:.6f}" for v in plain))
for n in range(2):
    xc, Fc = clusters[n]
    B = null_space(Fc.T)
    eb, vb = np.linalg.eigh(B.T @ xc @ B)
    vc = abs((Fc.T @ xc @ B @ vb)[0])
    print(f"bath n={n}: levels - mu (eV) " + " ".join(f"{v:.5f}" for v in eb)
          + "; |couplings| (eV) " + " ".join(f"{v:.5f}" for v in vc))
print("hybridization moments (eV^(k+2)): k, whole chain, n=0, n=1, n=2")
for k in range(4):
    row = [hybridization_moment(*c, k)[0, 0] for c in [(x, F)] + clusters[:3]]
    print(f"  {k} " + " ".join(f"{v:12.6f}" for v in row))


def propagator(xm, Fm, s, side):
    """exp(-s|x|) in the hole or particle part; s = tau/hbar in 1/eV."""
    e, v = np.linalg.eigh(xm)
    keep = e * side > 0
    return float(np.sum((Fm[:, 0] @ v[:, keep])**2 * np.exp(-s * abs(e[keep]))))


def time_bound(n, s):
    return (4 * moment(x, F, 0, -1)[0, 0] * (width * s / 4)**(2*n+2)
            / factorial(2*n+2) * np.exp(-s * g))


for n in range(4):
    for s in (0.1, 0.5, 1.0, 2.0, 5.0):
        err = abs(propagator(x, F, s, -1) - propagator(*clusters[n], s, -1))
        assert err <= time_bound(n, s) + 1e-13
s = 0.02    # short time: the leading error must be the first defect
lead = (propagator(x, F, s, -1) - propagator(*clusters[1], s, -1)) * factorial(4) / s**4
assert abs(lead / defects[1] - 1) < 0.1
tau = 1.0
s = tau / hbar
print(f"hole propagator at tau = {tau} fs, whole chain: {propagator(x, F, s, -1):.8f}")
for n in range(4):
    err = abs(propagator(x, F, s, -1) - propagator(*clusters[n], s, -1))
    print(f"  n={n}: error {err:.3e}, bound {time_bound(n, s):.3e}")

# Interaction on the fragment: H = x + U (n_up - nbar)(n_down - nbar)
nbar = moment(x, F, 0, -1)[0, 0]


def impurity(xm, Fm, u):
    """Correlation energy, fragment electrons and double occupancy by full CI."""
    e, v = np.linalg.eigh(xm)
    c = v.T @ Fm[:, 0]
    norb, pairs = len(e), int(np.sum(e < 0))
    h1 = np.diag(e) - u * nbar * np.outer(c, c)
    eri = u * np.einsum('p,q,r,s->pqrs', c, c, c, c)
    solver = fci.direct_spin1.FCI()
    solver.verbose = 0
    solver.conv_tol = 1e-12
    solver.max_cycle = 200
    energy, ci = solver.kernel(h1, eri, norb, (pairs, pairs))
    dm1, dm2 = solver.make_rdm12(ci, norb, (pairs, pairs))
    double = 0.5 * np.einsum('pqrs,p,q,r,s->', dm2, c, c, c, c, optimize=True)
    return energy + u * nbar**2 - 2 * np.sum(e[:pairs]), c @ dm1 @ c, double


def second_order(xm, Fm):
    """E2/U^2 from the fragment propagators alone, in 1/eV."""
    return -quad(lambda q: (propagator(xm, Fm, q, 1) * propagator(xm, Fm, q, -1))**2,
                 0, np.inf, epsabs=1e-11)[0]


small = 0.2
for system in (clusters[1], clusters[2], (x, F)):
    curvature = (impurity(*system, small)[0] + impurity(*system, -small)[0]) / (2 * small**2)
    assert abs(curvature / second_order(*system) - 1) < 0.01
print(f"interacting fragment, mean-field double occupancy {nbar**2:.6f}")
print("case, E_corr (eV), electrons, double occupancy, E2/U^2 (1/eV)")
energies = []
for label, system in [(f"n={n}", clusters[n]) for n in range(4)] + [("whole", (x, F))]:
    ec, ne, dd = impurity(*system, U)
    energies.append(ec)
    print(f"  {label:5s} {ec:.7f} {ne:.6f} {dd:.6f} {second_order(*system):.8f}")
assert all(b <= a + 1e-8 for a, b in zip(energies, energies[1:]))
print(f"whole-chain E_corr = {energies[-1] * constants.e:.6e} J")

# Self-energy v^2/(z-p) + v^2/(z+p) on every site except the fragment
v_aux, pole = 0.5, 1.5
others = [i for i in range(N) if i != site]
V = np.zeros((N, 2 * len(others)))
for j, i in enumerate(others):
    V[i, 2*j] = V[i, 2*j+1] = v_aux
aux = np.diag([pole, -pole] * len(others))
X = np.block([[x, V], [V.T, aux]])
FX = np.eye(len(X))[:, [site]]
eX = np.linalg.eigvalsh(X)
assert np.min(abs(eX)) > 0.1 and eX[0] > -9
theta = 2 * np.pi * (np.arange(1000) + 0.5) / 1000
radius = 5.0
z = -radius + radius * np.exp(1j * theta)     # encloses the occupied poles only
mask = np.ones(N)
mask[site] = 0
sigma = v_aux**2 / (z - pole) + v_aux**2 / (z + pole)
dyson = z[:, None, None] * np.eye(N) - x - sigma[:, None, None] * np.diag(mask)
G = np.linalg.inv(dyson)[:, site, site]
dressed = project(X, FX, split_cluster(X, FX, 1))
print(f"self-energy: v = {v_aux} eV, poles +-{pole} eV; dressed gap "
      f"{eX[eX > 0].min() - eX[eX < 0].max():.6f} eV")
print("dressed hole moments (eV^m): m, contour integral, cluster n=1")
for m in range(5):
    contour = np.mean(z**m * G * radius * np.exp(1j * theta)).real
    value = moment(*dressed, m, -1)[0, 0]
    if m <= 3:
        assert abs(contour - value) < 1e-8
    print(f"  {m} {contour:12.6f} {value:12.6f}")

print("done: every assertion held")
```

Running it gives:

```
hbar = 0.658212 eV fs; sites 10, fragment site 4, pairs 5
hoppings -1.0, 0.2 eV; staggered level 0.5 eV; U = 4.0 eV
mu = -0.308703 eV, gap = 1.133228 eV, occupied width = 0.767046 eV
hole moments (eV^m): m, whole chain, n=0, n=1, n=2
  0     0.715242     0.715242     0.715242     0.715242
  1    -0.759332    -0.759332    -0.759332    -0.759332
  2     0.852550     0.806140     0.852550     0.852550
  3    -0.999519    -0.855833    -0.999519    -0.999519
  4     1.210290     0.908590     1.208289     1.210290
  5    -1.500432    -0.964598    -1.490767    -1.500432
  6     1.891842     1.024060     1.863381     1.891796
particle moments (eV^m): m, whole chain, n=0, n=1, n=2
  0     0.284758     0.284758     0.284758     0.284758
  1     0.568035     0.568035     0.568035     0.568035
  2     1.264044     1.133117     1.264044     1.264044
  3     2.998825     2.260341     2.998825     2.998825
  4     7.367147     4.508930     7.351189     7.367147
  5    18.449459     8.994415    18.303136    18.449459
  6    46.727162    17.942061    45.898302    46.720921
first hole defect R+R, n=0,1,2 (eV^2, eV^4, eV^6): 0.046410 0.002001 0.000046
occupation per spin, plain Krylov with 2,4,6 orbitals: 0.735305 0.724305 0.717166
bath n=0: levels - mu (eV) 1.12445; |couplings| (eV) 1.37937
bath n=1: levels - mu (eV) -0.98202 0.76418 2.02040; |couplings| (eV) 0.30390 0.94551 1.04578
hybridization moments (eV^(k+2)): k, whole chain, n=0, n=1, n=2
  0     2.080000     1.902662     2.080000     2.080000
  1     2.802102     2.139456     2.802102     2.802102
  2     5.093416     2.405719     5.075457     5.093416
  3     9.474748     2.705120     9.331220     9.474748
hole propagator at tau = 1.0 fs, whole chain: 0.15396936
  n=0: error 1.142e-02, bound 5.134e-02
  n=1: error 1.042e-04, bound 3.631e-04
  n=2: error 1.839e-07, bound 1.027e-06
  n=3: error 4.256e-11, bound 1.557e-09
interacting fragment, mean-field double occupancy 0.511571
case, E_corr (eV), electrons, double occupancy, E2/U^2 (1/eV)
  n=0   -0.0998088 1.379906 0.427006 -0.00678596
  n=1   -0.1030624 1.373894 0.420958 -0.00700206
  n=2   -0.1030955 1.373766 0.420841 -0.00700297
  n=3   -0.1030982 1.373753 0.420829 -0.00700299
  whole -0.1030984 1.373752 0.420828 -0.00700299
whole-chain E_corr = -1.651818e-20 J
self-energy: v = 0.5 eV, poles +-1.5 eV; dressed gap 0.915190 eV
dressed hole moments (eV^m): m, contour integral, cluster n=1
  0     0.709397     0.709397
  1    -0.746257    -0.746257
  2     0.865497     0.865497
  3    -1.102532    -1.102532
  4     1.531946     1.514389
done: every assertion held
```
